# How a layer bias trivialises the top twisted-MoTe2 moiré band

## 1. Two windings, two very different fields

Take a two-layer moiré valence band with period 15 nm and raise one layer above the other by an energy $U$. In the model worked out below, the Chern number of the top band drops from magnitude 1 to 0 at $U=0.60$ meV. At $U=0.78$ meV the band is already trivial, although its average layer polarisation is only 0.48. The local field that couples the two layers still winds once around the sphere in every moiré cell, and it goes on doing so up to $U=104$ meV, a bias 173 times larger than the one that trivialised the band.

So neither complete polarisation nor the loss of the real-space winding can be what trivialises the band here. In the two-orbital description used below, the winding that matters is that of the layer pseudospin across the Brillouin zone. These notes take in turn the level crossing, the polarisation, the real-space winding and the strong-field limit.

## 2. Model and conventions

Spin and valley are locked in the top valence bands, so one valley is treated alone, without interactions. With layers $b$ and $t$ as the pseudospin,

$$H=\begin{pmatrix}-\frac{\hbar^2(\mathbf k-\boldsymbol\kappa_+)^2}{2m}+\Delta_b+\frac U2&\Delta_T\\ \Delta_T^\dagger&-\frac{\hbar^2(\mathbf k-\boldsymbol\kappa_-)^2}{2m}+\Delta_t-\frac U2\end{pmatrix}.$$

Energies are electron energies, so holes enter from the top and $U>0$ draws them into layer $b$. The potentials are

$$\Delta_{b/t}=2V\sum_{j=1,3,5}\cos(\mathbf G_j\cdot\mathbf r\pm\psi),\qquad \Delta_T=w\left(1+e^{-i\mathbf G_2\cdot\mathbf r}+e^{-i\mathbf G_3\cdot\mathbf r}\right).$$

Here $\mathbf G_j$ has length $4\pi/(\sqrt3a_M)$ and angle $60^\circ(j-1)$. The zone corners are $\boldsymbol\kappa_\pm=K(-\tfrac{\sqrt3}2,\mp\tfrac12)$, with $K=4\pi/(3a_M)$. Lattice vectors satisfy $\mathbf a_i\cdot\mathbf G_j=2\pi\delta_{ij}$ for $i,j=1,2$, and $\mathbf a_3=-\mathbf a_1-\mathbf a_2$.

The example uses round parameters: $m=0.6\,m_e$, $a_M=15$ nm, $V=10$ meV, $w=-10$ meV, $\psi=-90^\circ$. The bias comes from a displacement field $D$ through $U=e\,d\,D/(\varepsilon_0\varepsilon_r)$, with $d=0.7$ nm and $\varepsilon_r=10$.

**Where tunnelling vanishes.** Three unit phasors add to zero only when they are $120^\circ$ apart. Hence $\Delta_T=0$ at two points per cell. At one of them, called $\mathbf r_t$, $\mathbf G_2\cdot\mathbf r=2\pi/3$ and $\mathbf G_3\cdot\mathbf r=-2\pi/3$. Since $\mathbf G_1=\mathbf G_2-\mathbf G_3$ and $\mathbf G_5=-\mathbf G_2$, all three angles in the layer potentials equal $4\pi/3$ modulo $2\pi$. Therefore

$$\Delta_b(\mathbf r_t)=6V\cos(4\pi/3+\psi),\qquad \Delta_t(\mathbf r_t)=6V\cos(4\pi/3-\psi).$$

For $\psi=-90^\circ$ these are $-3\sqrt3V$ and $+3\sqrt3V$, that is $\mp52$ meV. At the other zero, $\mathbf r_b$, the signs are reversed. Holes in layer $t$ collect at $\mathbf r_t$ and holes in layer $b$ at $\mathbf r_b$. Together the sites form a honeycomb.

## 3. First contribution: the crossing at a corner

Keep one $s$-like orbital per site. This reduction suits the example at small $U$, where the top two bands have Chern numbers $-1$ and $+1$, which add to zero as two orbitals require.

**Intralayer part.** A real hopping $t>0$ to the six nearest sites of the same layer gives

$$f_l(\mathbf k)=2t\sum_{j=1}^3\cos[(\mathbf k-\boldsymbol\kappa_l)\cdot\mathbf a_j],\qquad \boldsymbol\kappa_b=\boldsymbol\kappa_+,\quad \boldsymbol\kappa_t=\boldsymbol\kappa_-.$$

At its own corner each layer has $f_l=6t$. At the other corner all three cosines are $-\tfrac12$, so $f_l=-3t$. With $h_z=(U+f_b-f_t)/2$,

$$h_z(\boldsymbol\kappa_+)=\frac{U+9t}2,\qquad h_z(\boldsymbol\kappa_-)=\frac{U-9t}2.$$

**Interlayer part.** Absorb $\boldsymbol\kappa_\pm$ into the phases of the layer functions. Tunnelling becomes $T(\mathbf r)=e^{i(\boldsymbol\kappa_--\boldsymbol\kappa_+)\cdot\mathbf r}\Delta_T=w\sum_je^{i\mathbf q_j\cdot\mathbf r}$, where the $\mathbf q_j$ have length $K$ and lie $120^\circ$ apart. Because $T(\mathbf r_t)=0$, its three terms at $\mathbf r_t$ have phases $120^\circ$ apart. A $120^\circ$ rotation about $\mathbf r_t$ permutes the terms and so multiplies $T$ by a cube root of unity other than 1.

At $\boldsymbol\kappa_+$ the layer-$b$ Bloch sum has zero relative momentum and is unchanged by this rotation. The layer-$t$ sum has a corner as its relative momentum; rotation changes that by a reciprocal vector, so a sum centred on $\mathbf r_t$ is also unchanged. The matrix element $g$ between them equals itself times a nontrivial cube root of unity, so it vanishes. Rotation about $\mathbf r_b$ gives $g(\boldsymbol\kappa_-)=0$ in the same way.

For nearest neighbours, write $\mathbf k=x\mathbf G_1+y\mathbf G_2$. The three $t$ sites around a $b$ site differ by the lattice vectors $0,\mathbf a_2,-\mathbf a_1$. Equal magnitudes by symmetry, and zeros at both corners, fix the sum up to a constant phase. Assigning the $t$ sites to cells so that these vectors become $\mathbf a_1,\mathbf a_1+\mathbf a_2,0$ gives

$$g=t_1\left(1+e^{2\pi ix}+e^{2\pi i(x+y)}\right).$$

At $\boldsymbol\kappa_+$, where $x=y=-\tfrac13$, its differential is $2\pi it_1(-dx+e^{2\pi i/3}dy)$. The phase of $g$ therefore winds by $-2\pi$ on a counterclockwise loop, and the phase $\phi$ of $h_x+ih_y=g^*$ winds by $+2\pi$. Since $g(-\mathbf k)=g^*(\mathbf k)$ and $\boldsymbol\kappa_-$ is equivalent to $-\boldsymbol\kappa_+$, the winding at $\boldsymbol\kappa_-$ is opposite.

**Chern number.** The upper state is $(\cos\frac\theta2,e^{i\phi}\sin\frac\theta2)$, with $\cos\theta=h_z/|\mathbf h|$. Its connection is

$$\mathbf A=i\langle u|\nabla u\rangle=-\frac{1-\cos\theta}2\nabla\phi.$$

It is periodic and regular away from the zeros of $g$. Cut small discs around them. The outer zone boundary cancels, so Stokes' theorem leaves minus the counterclockwise loops around the discs. With $v_i=\pm1$ the winding of $\phi$,

$$C=\frac1{2\pi}\int(\nabla\times\mathbf A)_z\,d^2k=\sum_iv_i\frac{1-\operatorname{sgn}h_z(i)}2.$$

Using $v(\boldsymbol\kappa_+)=1$ and $v(\boldsymbol\kappa_-)=-1$,

$$C=-\frac12\left[\operatorname{sgn}(U+9t)-\operatorname{sgn}(U-9t)\right].$$

So $C=-1$ for $|U|<9t$ and $C=0$ for $|U|>9t$. In the first case the pseudospin points to opposite layers at the two corners, and its direction covers the sphere once. In the second it points to the same layer at both, and the net covering is zero. The other valley, related by time reversal, has the opposite Chern number and becomes trivial at the same bias.

**Back to the continuum model.** Diagonalisation in plane waves at $U=0$ gives a top state at $\boldsymbol\kappa_-$ with layer polarisation $P_1=-0.866$ and a second state with $P_2=+0.951$, where $P=1$ means all weight in layer $b$. Their separation is 0.5448 meV. Identifying it with $9t$, which is approximate because hopping by way of the other layer need not be exactly real, gives an effective hopping $t=0.0605$ meV. The size of the approximation shows in the sum of the two band energies: with real hopping $f_b+f_t=-2t\sum_j\cos(\mathbf k\cdot\mathbf a_j)$, and this Fourier component of the continuum bands gives about 0.073 meV, some 20% more. This is not the hopping of an isolated layer: with $w=0$ and the other parameters unchanged, the separation is only about 0.05 meV. Most of $t$ in the example is therefore due to tunnelling between the layers, even though $t$ connects sites of the same layer.

Since $\partial H/\partial U=\sigma_z/2$, each level moves as $dE/dU=P/2$. The separation closes at the rate

$$\frac{d(E_1-E_2)}{dU}=\frac{P_1-P_2}2=\frac{-0.866-0.951}2=-0.908.$$

If the polarisations stay fixed, the levels meet at $U=0.5448/0.908=0.600$ meV. Locating by bisection the bias at which the top state at $\boldsymbol\kappa_-$ changes layer gives $U_C=0.601$ meV, so the estimate is low by 0.2% of this value. The gap there is below $10^{-5}$ meV. The bias exceeds $9t$ because the states are not fully polarised, so each feels only part of $U$.

## 4. Second contribution: polarisation

The next table lists the Chern number, the average polarisation $\bar P$ of the top band, and the polarisation of its states at the two corners. Averages use a $12\times12$ momentum grid.

| $U$ (meV) | $C$ | $\bar P$ | $P(\boldsymbol\kappa_+)$ | $P(\boldsymbol\kappa_-)$ |
|---|---|---|---|---|
| 0 | −1 | 0.00 | 0.87 | −0.87 |
| 0.42 | −1 | 0.27 | 0.87 | −0.86 |
| 0.78 | 0 | 0.48 | 0.88 | 0.95 |
| 52 | 0 | 0.99 | 0.99 | 0.99 |

The state at $\boldsymbol\kappa_-$ changes layer abruptly, while the one at $\boldsymbol\kappa_+$ hardly changes. The average shows a partial transfer of charge.

The two-orbital model shows how loosely $\bar P$ and $C$ are tied. Its critical bias $9t$ does not contain $t_1$, but its polarisation does. Here $t$ and $t_1$ are independent parameters; in the continuum model both depend on $w$. Consider two limits at a bias slightly above $9t$.

- For $t_1\gg t$, $|g|$ exceeds $|h_z|$ except in small regions around the corners. The pseudospin lies almost in the plane over most of the zone, and $\bar P$ is close to 0.
- For $t_1\to0$, the pseudospin follows the sign of $h_z$. Because $\boldsymbol\kappa_\pm\cdot\mathbf a_j=\mp2\pi/3$ modulo $2\pi$,

$$f_b-f_t=2t\sum_j\left[\cos\left(\mathbf k\cdot\mathbf a_j+\tfrac{2\pi}3\right)-\cos\left(\mathbf k\cdot\mathbf a_j-\tfrac{2\pi}3\right)\right]=-2\sqrt3\,t\sum_j\sin(\mathbf k\cdot\mathbf a_j).$$

The three angles add to zero, so the sum of sines is at most $3\sqrt3/2$ and $f_b-f_t\ge-9t$. Hence $h_z>0$ everywhere and $\bar P\to1$.

The same change of $C$ can thus occur with $\bar P$ near 0 or near 1. The bias trivialises the band by bringing the top state at one corner into the same layer as the top state at the other; the zone average need not be large when this happens.

## 5. Third contribution: the real-space winding

At each point of the cell the layers feel a local field

$$\mathbf b(\mathbf r)=\left(\operatorname{Re}\Delta_T,\,-\operatorname{Im}\Delta_T,\,\tfrac12(\Delta_b-\Delta_t+U)\right).$$

The number of times its direction covers the sphere can change only if $\mathbf b=0$ somewhere, which requires $\Delta_T=0$ and a vanishing $z$ component at the same point. At $\mathbf r_t$,

$$\frac{\Delta_b-\Delta_t}2=3V\left[\cos\left(\tfrac{4\pi}3+\psi\right)-\cos\left(\tfrac{4\pi}3-\psi\right)\right]=-6V\sin\tfrac{4\pi}3\sin\psi=3\sqrt3\,V\sin\psi.$$

At $\mathbf r_b$ the sign is opposite. For positive bias the winding is therefore lost at

$$U_N=6\sqrt3\,V|\sin\psi|.$$

Above this bias $b_z>0$ at both zeros, so the direction never reaches the south pole and cannot cover the sphere. The example gives $U_N=6\sqrt3\times10=103.9$ meV. Summing solid angles over a fine mesh gives winding $-1$ at 52 meV and 0 at 114 meV. The Chern number is zero at both.

The two scales differ because the bias has two separate jobs. To remove the real-space winding it must overturn a local field of 52 meV. To trivialise the band it need only unbalance the two kinds of site. The upper local energy is $(\Delta_b+\Delta_t)/2+|\mathbf b|$. For $\psi=-90^\circ$ and $U<U_N$ it equals $3\sqrt3V+U/2$ at $\mathbf r_b$ and $3\sqrt3V-U/2$ at $\mathbf r_t$. The imbalance is therefore $U$, and it competes with $9t\approx0.54$ meV, not with the depth of the potential.

The real-space texture can still supply Berry phases to a moving hole. It does not fix the Chern number of the top band once the site energies are sufficiently unequal.

## 6. Fourth contribution: the strong-field limit

The two-orbital argument describes small bias. A separate argument, which does not use orbitals, shows that the top band stays trivial at large bias.

**Uncoupled layers.** Set $w=0$ and measure momentum from $\boldsymbol\kappa_+$. Layer $b$ is then a particle in a real scalar potential, so its periodic functions can be chosen with $u_{-\mathbf p}=u_{\mathbf p}^*$. Since $\langle u|\nabla u\rangle$ is imaginary, this gives

$$\mathbf A(-\mathbf p)=-i\langle u_{\mathbf p}|\nabla u_{\mathbf p}\rangle^*=\mathbf A(\mathbf p).$$

The curl of an even function is odd. The Berry curvature integrates to zero, and an isolated top band has $C=0$.

**Restoring tunnelling.** Let $e_1>e_2$ be the top two levels of layer $b$ at fixed $\mathbf k$ and $U=0$. Let $A$ and $D$ be the diagonal blocks of $H$, bias included. The kinetic energy in layer $t$ is never positive, so $D\le M-U/2$, with $M=\max\Delta_t$. Also $|\Delta_T|\le3|w|$.

Trial states confined to layer $b$ give $E_1\ge e_1+U/2$ and $E_2\ge e_2+U/2$. For an upper bound on $E_2$, eliminate the layer-$t$ component at an energy $E$ above the top of $D$:

$$\left[A+\Delta_T(E-D)^{-1}\Delta_T^\dagger\right]\varphi_b=E\varphi_b.$$

The added operator is non-negative, decreases with $E$, and is at most $9w^2/(E+U/2-M)$. Each ordered eigenvalue of the bracket therefore meets the rising line $E$ at most once, and the meetings give the levels of $H$ in order. If $U+e_2>M$,

$$E_2\le e_2+\frac U2+\frac{9w^2}{E_2+U/2-M}\le e_2+\frac U2+\frac{9w^2}{U+e_2-M}.$$

The last step uses $E_2\ge e_2+U/2$. Subtracting from the lower bound on $E_1$,

$$E_1-E_2\ge e_1-e_2-\frac{9w^2}{U+e_2-M}.$$

Scale the tunnelling from 0 to $w$. The correction is largest at the end, so no gap closes on the way if

$$U>M-\min e_2+\frac{9w^2}{\min(e_1-e_2)}.$$

An integer cannot change while the gap stays open, hence $C=0$.

On the momentum grid the example has $\min(e_1-e_2)=21.88$ meV, $\min e_2=3.14$ meV and $M=51.96$ meV. The right-hand side is $51.96-3.14+900/21.88=90$ meV. This is a sufficient bias, far above the actual $U_C$. Even without the tunnelling term it would be 49 meV, because the argument requires the second level of layer $b$ to lie above the highest potential in layer $t$. Using the largest tunnelling everywhere adds the other 41 meV. At $U=135$ meV it guarantees a gap of 11.6 meV; the computed smallest gap is 20.6 meV.

**What remains of the second layer.** For levels near $U/2$, write $E=U/2+\epsilon$ and $D=D_0-U/2$. Formally, at low momenta,

$$T(E-D)^{-1}T^*=\frac{|T|^2}U-\frac{T(\epsilon-D_0)T^*}{U^2}+\cdots.$$

The first term is a real potential and respects the time reversal used above. In the second, the kinetic part of $D_0$ contains $T\nabla^2T^*$ acting on a wavefunction, which produces $2T\nabla T^*\cdot\nabla$. Its part $2i\operatorname{Im}(T\nabla T^*)\cdot\nabla$ changes sign under complex conjugation. Differences between $E(\boldsymbol\kappa_++\mathbf p)$ and $E(\boldsymbol\kappa_+-\mathbf p)$ therefore begin at order $1/U^2$.

For $\mathbf p=\boldsymbol\kappa_--\boldsymbol\kappa_+$, the computed difference is $-1.49\times10^{-6}$ meV at 2000 meV and $-3.67\times10^{-7}$ meV at 4000 meV. These biases probe the limit and are not physical proposals. The ratio is 4.06, close to the expected 4. Local Berry curvature may survive at finite bias, but its zone integral is zero.

**When the argument fails.** The proof needs an isolated top band in layer $b$ alone. At its three symmetric points $\Delta_b$ equals $6V\cos\psi$ and $6V\cos(\psi\pm120^\circ)$. For $V>0$ and $\psi=60^\circ$, two of these are equal maxima. The layer then has its own honeycomb, whose two lowest hole bands touch at the corners. The gap in the denominator vanishes, and strong polarisation alone no longer settles the Chern number.

## 7. Weight of each contribution in a real bilayer

The results in displacement field are $D/\varepsilon_0=U\varepsilon_r/(ed)$: 0.0086 V/nm at $U_C$ and 1.5 V/nm at $U_N$. The second is given for scale; a device's gate insulator may break down before it is reached. The first is small partly because the 15 nm period is long, which weakens the intralayer hopping. For a lattice constant of roughly 0.35 nm this period means a twist near $1.3^\circ$, whereas the twisted MoTe2 devices known for fractional Chern states have twists of roughly $3$–$4^\circ$ and periods of roughly 5–7 nm. At 5 nm, with the same mass, the free-hole energy between layer centre and corner is $\hbar^2K^2/(2m)=63.5\times(4\pi/15)^2\approx45$ meV. This is a scale for the intralayer dispersion that $U$ must overcome, not a computed $U_C$; the moiré potential reduces it. With the same $m$, $V$, $w$ and $\psi$, the continuum model closes the gap at $\boldsymbol\kappa_-$ near 19 meV for a 7 nm period and near 42 meV for 5 nm, 30 to 70 times the example. Since $U_N$ does not depend on the period, $U_N/U_C$ falls from 173 to about 5 and 2.4: the two biases stay distinct, but the very large ratio belongs to the long period. Real samples also break the assumption of independent holes. Exchange and charge redistribution can move the transition by an amount this model cannot supply, and lattice relaxation changes $V$, $w$ and $\psi$.

In the example, the crossing at one corner decides $C$. Its field is set by the effective hopping between sites of the same layer, which tunnelling through the other layer strongly enhances. In the two-orbital model, the ratio of interlayer to intralayer hopping then sets how polarised the band is at that moment. The real-space winding disappears on the scale of the layer potential, which in this example is far too late to be the cause.
